# 1s hyperfine splitting in hydrogen-like ²⁰⁹Bi with extended nuclear charge: a program that tests the result

```python
"""1s hyperfine splitting of hydrogen-like Bi (Z=83): Dirac factor, finite charge.
Tests: 3D Dirac equation by finite differences; angular factor by quadrature and
diagonalization; ODE shooting versus closed form (point) and versus series/Kummer-U
matching (uniform sphere); vector-potential factors F(r); Fermi potential; scaling
of delta with R.  Internal units: energy mc^2, length hbar/mc; final check in cgs."""
import numpy as np
import mpmath as mp
from scipy import constants as C
from scipy.integrate import solve_ivp, quad, dblquad
from scipy.optimize import brentq
from scipy.interpolate import CubicSpline
from scipy.special import gammainc

mp.mp.dps = 20
pc = C.physical_constants
alpha, mratio = C.alpha, C.m_e / C.m_p
mc2 = C.m_e * C.c**2 / C.e                  # eV
lamC = C.hbar / (C.m_e * C.c) * 1e15        # fm
hc = C.h * C.c / C.e * 1e9                  # eV nm
Z, I, mu, rms, diff = 83, 4.5, 4.11, 5.52, 0.523   # chosen inputs
a = alpha * Z
g = np.sqrt(1 - a * a)
A = 1 / (g * (2 * g - 1))
J0 = -a**3 * A
Rfm = np.sqrt(5 / 3) * rms
R = Rfm / lamC
def fermi_energy(Z, I, mu):
    return 4 / 3 * alpha * (alpha * Z)**3 * mu * mratio * (2 * I + 1) / (2 * I) * mc2
EF = fermi_energy(Z, I, mu)

# 1. the point-nucleus spinor solves the Cartesian Dirac equation with E = gamma
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
alf = [np.block([[np.zeros((2, 2)), s], [s, np.zeros((2, 2))]]) for s in sig]
beta = np.diag([1, 1, -1, -1])
def spinor(n, P, Q, chi):
    return np.concatenate([P * chi, -1j * Q * np.tensordot(n, sig, 1) @ chi])
def psi(x):
    r = np.linalg.norm(x)
    f = r**(g - 1) * np.exp(-a * r)
    return spinor(x / r, np.sqrt(1 + g) * f, -np.sqrt(1 - g) * f, np.array([0.6, 0.8j]))
x0, h = np.array([0.4, -0.7, 0.5]), 1e-4
Hpsi = beta @ psi(x0) - a / np.linalg.norm(x0) * psi(x0)
for k in range(3):
    d = h * np.eye(3)[k]
    Hpsi = Hpsi - 1j * alf[k] @ (psi(x0 + d) - psi(x0 - d)) / (2 * h)
assert np.abs(Hpsi - g * psi(x0)).max() < 1e-6

# 2. angular quadrature of alpha.(e_k x n), then diagonalize in (m, M_I) space
T = np.zeros((3, 2, 2), complex)
cs, ws = np.polynomial.legendre.leggauss(6)
for c, w in zip(cs, ws):
    for ph in np.arange(8) * np.pi / 4:
        n = np.array([np.sqrt(1 - c * c) * np.cos(ph), np.sqrt(1 - c * c) * np.sin(ph), c])
        S = np.array([spinor(n, 1, 1, chi) for chi in np.eye(2)]).T
        for k in range(3):
            op = np.tensordot(np.cross(np.eye(3)[k], n), np.array(alf), 1)
            T[k] += w / 16 * S.conj().T @ op @ S
assert np.abs(T + 4 / 3 * sig).max() < 1e-12
M = np.arange(I, -I - 1, -1)
Ip = np.diag(np.sqrt(I * (I + 1) - M[1:] * (M[1:] + 1)), 1)
Iop = [(Ip + Ip.T) / 2, (Ip - Ip.T) / 2j, np.diag(M)]
ev = np.linalg.eigvalsh(-sum(np.kron(T[k], Iop[k]) for k in range(3)) / I)  # J = -1
assert np.ptp(ev[:9]) < 1e-11 and np.ptp(ev[9:]) < 1e-11
assert abs(ev[-1] - ev[0] - 4 / 3 * (2 * I + 1) / I) < 1e-11

# 3. shooting: state (P, Q, norm, J, J weighted by x^3, by x^5 inside Rb)
def shoot(V, Rb, point=False):
    def rhs(t, y, E, inside):
        r = np.exp(t); v = V(r); j = y[0] * y[1] / r
        x3 = (r / Rb)**3 if inside else 0.0
        return [y[0] + r * (E + 1 - v) * y[1], -y[1] - r * (E - 1 - v) * y[0],
                r * (y[0]**2 + y[1]**2), j, j * x3, j * x3 * (r / Rb)**2]
    def run(y, r1, r2, E, inside):
        return solve_ivp(rhs, (np.log(r1), np.log(r2)), y, args=(E, inside),
                         method="DOP853", rtol=1e-10, atol=1e-14).y[:, -1]
    def both(E):
        if point:
            r0 = 1e-10; q = (g - 1) / a
            y = [1, q, 0, q / r0 / (2 * g - 1), 0, 0]
        else:
            r0 = 1e-6 * Rb
            y = [1, -(E - 1 - V(r0)) * r0 / 3, 0, 0, 0, 0]
        y1 = run(y, r0, Rb, E, True)
        yo = run(y1, Rb, 1.5, E, False)
        yi = run([1, -np.sqrt((1 - E) / (1 + E)), 0, 0, 0, 0], 40.0, 1.5, E, False)
        return y1, yo, yi
    def mismatch(E):
        _, yo, yi = both(E)
        return yo[1] / yo[0] - yi[1] / yi[0]
    E = brentq(mismatch, g - 1e-3, g + 2e-3, xtol=1e-13)
    y1, yo, yi = both(E)
    s2 = (yo[0] / yi[0])**2
    N = yo[2] - s2 * yi[2]
    return E, (yo[3] - s2 * yi[3]) / N, y1[3] / N, y1[4] / N, y1[5] / N
def sphere(Rb):
    return lambda r: -a / (2 * Rb) * (3 - (r / Rb)**2) if r < Rb else -a / r
Ep, Jp, Jp_in = shoot(lambda r: -a / r, R, point=True)[:3]
share = gammainc(2 * g - 1, 2 * a * R)
assert abs(Ep - g) < 1e-9 and abs(Jp / J0 - 1) < 1e-7 and abs(Jp_in / J0 - share) < 1e-7
Es, Js, Js_in, Js3, Js5 = shoot(sphere(R), R)

# 4. series inside, Kummer U outside
def series(E, K=40):
    p, q = np.zeros(K), np.zeros(K)
    p[1] = 1
    for k in range(2, K):
        pm, qm = (p[k - 3], q[k - 3]) if k >= 3 else (0, 0)
        p[k] = ((R * (E + 1) + 1.5 * a) * q[k - 1] - a / 2 * qm) / (k - 1)
        q[k] = (-(R * (E - 1) + 1.5 * a) * p[k - 1] + a / 2 * pm) / (k + 1)
    return p, q
def outer(E, r):
    s = np.sqrt(1 - E * E); rho = 2 * s * r; nu, eta = a * E / s, a / s
    w = float(mp.hyperu(g - nu, 2 * g + 1, rho))
    u = (g - nu) * (w - rho * float(mp.hyperu(g - nu + 1, 2 * g + 2, rho))) / (eta + 1)
    f = rho**g * np.exp(-rho / 2)
    return np.sqrt(1 + E) * f * (u + w), np.sqrt(1 - E) * f * (u - w)
def match(E):
    p, q = series(E); P, Q = outer(E, R)
    return p.sum() * Q - q.sum() * P
E = brentq(match, g + 1e-7, g + 2e-3, xtol=1e-14)
p, q = series(E)
sc = outer(E, R)[0] / p.sum()
pq, nn = np.convolve(p, q)[3:], np.convolve(p, p) + np.convolve(q, q)
kk = np.arange(3, 3 + len(pq))
N_in = sc**2 * R * (nn / (np.arange(len(nn)) + 1)).sum()
Jin, J3, J5 = [sc**2 / R * (pq / (kk - 1 + m)).sum() for m in (0, 3, 5)]
N_out = J_out = 0.0
edges = np.linspace(np.log(R), np.log(30.0), 9)
xs, ws = np.polynomial.legendre.leggauss(16)
for t1, t2 in zip(edges[:-1], edges[1:]):
    for x, w in zip(xs, ws):
        r = np.exp((t1 + t2) / 2 + (t2 - t1) / 2 * x)
        P, Q = outer(E, r)
        N_out += w * (t2 - t1) / 2 * r * (P * P + Q * Q)
        J_out += w * (t2 - t1) / 2 * P * Q / r
N = N_in + N_out
Jin, J3, J5, J_out = Jin / N, J3 / N, J5 / N, J_out / N
J = Jin + J_out
assert abs(E - Es) < 1e-9 and abs(J / Js - 1) < 1e-7
assert max(abs(Jin / Js_in - 1), abs(J3 / Js3 - 1), abs(J5 / Js5 - 1)) < 1e-6
delta = 1 - J / J0

# 5. Fermi charge density with the same rms radius
def moment(c, n, lo=0.0, hi=25.0):
    return quad(lambda r: r**n / (1 + np.exp((r - c) / diff)), lo, hi, epsabs=0, epsrel=1e-11, limit=200)[0]
cF = brentq(lambda c: moment(c, 4) / moment(c, 2) - rms**2, 5, 8)
rg = np.linspace(0, 25, 2001)
den = 1 / (1 + np.exp((rg - cF) / diff))
q2 = CubicSpline(rg, rg**2 * den).antiderivative()(rg)
q1 = CubicSpline(rg, rg * den).antiderivative()(rg)
U = q1[-1] - q1
U[1:] += q2[1:] / rg[1:]
spl = CubicSpline(rg / lamC, -a * lamC * U / q2[-1])
Vtest = -a * lamC * (moment(cF, 2, 0, 6.1) / 6.1 + moment(cF, 1, 6.1)) / moment(cF, 2)
assert abs(spl(6.1 / lamC) / Vtest - 1) < 1e-7
EFm, JFm = shoot(lambda r: float(spl(r)) if r < 25 / lamC else -a / r, 25 / lamC)[:2]
deltaF = 1 - JFm / J0
assert abs(deltaF - delta) < 5e-3

# 6. scaling of delta with R (next-order terms are a few per cent, hence 0.1)
dhi, dlo = [1 - shoot(sphere(R * f), R * f)[1] / J0 for f in (1.01, 0.99)]
slope = np.log(dhi / dlo) / np.log(1.01 / 0.99)
assert abs(slope - (2 * g - 1)) < 0.1

# 7. F(r): surface current of a unit ball with unit moment; sum of shells
def F_shell(x):
    f = lambda th, ph: np.sin(th)**2 * np.cos(ph) / np.sqrt(1 + x * x - 2 * x * np.sin(th) * np.cos(ph))
    return x * x * 3 / (4 * np.pi) * dblquad(f, 0, 2 * np.pi, 0, np.pi)[0]
assert abs(F_shell(0.5) - 0.5**3) < 1e-7 and abs(F_shell(2.0) - 1) < 1e-7
Frot = quad(lambda y: 5 * y**4 * min(1, (0.6 / y)**3), 1e-12, 1, points=[0.6])[0]
assert abs(Frot - (5 * 0.6**3 - 3 * 0.6**5) / 2) < 1e-9
eps_ball = (Jin - J3) / J
eps_rot = (Jin - 2.5 * J3 + 1.5 * J5) / J
assert 0.005 < eps_rot < eps_ball < 0.05

# 8. direct cgs evaluation, Fermi contact limit, final range
e_esu, muN = C.e * C.c * 10, pc["nuclear magneton"][0] * 1e3
J_cgs = J / (lamC * 1e-13)**2
dE_erg = e_esu * mu * muN * abs(J_cgs) * (ev[-1] - ev[0])
dE = EF * A * (1 - delta)
assert abs(dE_erg / (C.e * 1e7) / dE - 1) < 1e-8
a0, muB = pc["Bohr radius"][0] * 100, pc["Bohr magneton"][0] * 1e3
contact = 8 * np.pi / 3 * 2 * muB * mu * muN / I * (I + 0.5) * (Z / a0)**3 / np.pi
assert abs(contact / (C.e * 1e7) / EF - 1) < 1e-8
assert 5.0 < dE < 5.4 and 230 < hc / dE < 244
mup = pc["proton mag. mom. to nuclear magneton ratio"][0]

s = np.sqrt(1 - E * E); nu = a * E / s; rhoR = 2 * s * R
print(f"inputs: Z = {Z}, I = {I}, mu = {mu} mu_N, r_rms = {rms} fm, Fermi diffuseness = {diff} fm")
print(f"1/alpha = {1/alpha:.6f}, m/m_p = {mratio:.6e}, mc^2 = {mc2:.2f} eV")
print(f"hbar/mc = {lamC:.4f} fm, hc = {hc:.4f} eV nm")
print(f"e = {e_esu:.6e} esu, mu_N = {muN:.6e} erg/G, 1 eV = {C.e*1e7:.6e} erg")
print(f"alpha Z = {a:.6f}, (alpha Z)^3 = {a**3:.6f}, gamma = {g:.6f}, 2gamma-1 = {2*g-1:.6f}")
print(f"A = {A:.6f}; shooting J/(-(alpha Z)^3) = {-Jp/a**3:.6f}")
print(f"1/lambda = {lamC/a:.2f} fm; point binding energy = {(1-g)*mc2/1e3:.3f} keV")
print(f"levels in e mu |J|: F=4 {ev[0]:.6f}, F=5 {ev[-1]:.6f}, gap {ev[-1]-ev[0]:.6f}")
print(f"(2I+1)/(2I) = {(2*I+1)/(2*I):.6f}")
print(f"J0 = {J0:.6f} (mc/hbar)^2 = {J0/(lamC*1e-13)**2:.5e} cm^-2")
print(f"R = {Rfm:.4f} fm, b = R mc/hbar = {R:.7f}, 2 lambda R = {2*a*R:.6f}")
print(f"(2 lambda R)^(2gamma-1) = {(2*a*R)**(2*g-1):.5f}, share of J0 inside R = {share:.5f}")
print(f"sphere: E/mc^2 = {E:.9f} (shooting {Es:.9f}), shift = {(E-g)*mc2:.2f} eV")
print(f"s = {s:.7f}, nu = {nu:.7f}, eta = {a/s:.7f}, gamma-nu = {g-nu:.5e}, rho(R) = {rhoR:.6f}")
print(f"U(gamma-nu,2gamma+1,rho(R)) = {float(mp.hyperu(g-nu, 2*g+1, rhoR)):.6f}")
print(f"U(gamma-nu+1,2gamma+2,rho(R)) = {float(mp.hyperu(g-nu+1, 2*g+2, rhoR)):.3f}")
print(f"p3, p5, p7 = {p[3]:.6f}, {p[5]:.6f}, {p[7]:.6f}")
print(f"q2, q4, q6 = {q[2]:.6f}, {q[4]:.6f}, {q[6]:.6f}")
print(f"P(R), Q(R) series = {p.sum():.6f}, {q.sum():.6f}; Q/P = {q.sum()/p.sum():.6f}")
print(f"point Q/P = {-np.sqrt((1-g)/(1+g)):.6f}; probability inside R = {N_in/N:.3e}")
print(f"J_in = {Jin:.6f}, J_out = {J_out:.6f}, J = {J:.6f} (shooting {Js:.6f}) (mc/hbar)^2")
print(f"J = {J_cgs:.5e} cm^-2, Delta E = {dE_erg:.5e} erg")
print(f"delta (sphere) = {delta:.5f}; A(1-delta) = {A*(1-delta):.5f}")
print(f"Fermi: c = {cF:.4f} fm, shift = {(EFm-g)*mc2:.2f} eV, delta = {deltaF:.5f}")
print(f"d ln delta / d ln R = {slope:.4f}; delta at R*1.01, R*0.99 = {dhi:.5f}, {dlo:.5f}")
print(f"J3 = {J3:.6f}, J5 = {J5:.6f} (mc/hbar)^2")
print(f"eps_M ball = {eps_ball:.5f}, eps_M rotating = {eps_rot:.5f}")
for name, val in [("Fermi contact E_F", EF), ("point Dirac", EF * A), ("sphere charge", dE),
                  ("Fermi charge", EF * A * (1 - deltaF)),
                  ("sphere, r_rms +1%", EF * A * (1 - dhi)),
                  ("sphere, mu = 4.09 mu_N", dE * 4.09 / mu),
                  ("sphere + rotating ball", dE * (1 - eps_rot)),
                  ("sphere + magnetized ball", dE * (1 - eps_ball))]:
    print(f"{name}: {val:.4f} eV, {hc/val:.2f} nm")
print(f"finite-charge change = {dE-EF*A:.4f} eV; frequency = {dE*C.e/C.h/1e12:.1f} THz")
print(f"target 244 nm = {hc/244:.4f} eV; gap = {dE-hc/244:.4f} eV = {100*(1-hc/244/dE):.2f} %")
print(f"Delta E / binding energy = {dE/((1-E)*mc2):.2e}")
print(f"hydrogen: mu_p = {mup:.5f} mu_N, E_F wavelength = {hc/fermi_energy(1, 0.5, mup)*1e-7:.2f} cm")
print("ALL CHECKS PASSED")
```

It prints:

```
inputs: Z = 83, I = 4.5, mu = 4.11 mu_N, r_rms = 5.52 fm, Fermi diffuseness = 0.523 fm
1/alpha = 137.035999, m/m_p = 5.446170e-04, mc^2 = 510998.95 eV
hbar/mc = 386.1593 fm, hc = 1239.8420 eV nm
e = 4.803205e-10 esu, mu_N = 5.050784e-24 erg/G, 1 eV = 1.602177e-12 erg
alpha Z = 0.605680, (alpha Z)^3 = 0.222193, gamma = 0.795708, 2gamma-1 = 0.591416
A = 2.124971; shooting J/(-(alpha Z)^3) = 2.124971
1/lambda = 637.56 fm; point binding energy = 104.393 keV
levels in e mu |J|: F=4 -1.629630, F=5 1.333333, gap 2.962963
(2I+1)/(2I) = 1.111111
J0 = -0.472154 (mc/hbar)^2 = -3.16629e+20 cm^-2
R = 7.1263 fm, b = R mc/hbar = 0.0184543, 2 lambda R = 0.022355
(2 lambda R)^(2gamma-1) = 0.10563, share of J0 inside R = 0.11737
sphere: E/mc^2 = 0.795854223 (shooting 0.795854223), shift = 74.66 eV
s = 0.6054883, nu = 0.7961066, eta = 1.0003171, gamma-nu = -3.98441e-04, rho(R) = 0.022348
U(gamma-nu,2gamma+1,rho(R)) = 0.840359
U(gamma-nu+1,2gamma+2,rho(R)) = 27533.201
p3, p5, p7 = -0.141995, 0.043140, -0.006193
q2, q4, q6 = -0.301584, 0.086262, -0.011719
P(R), Q(R) series = 0.895562, -0.225174; Q/P = -0.251433
point Q/P = -0.337293; probability inside R = 1.136e-05
J_in = -0.013683, J_out = -0.405842, J = -0.419525 (shooting -0.419525) (mc/hbar)^2
J = -2.81336e+20 cm^-2, Delta E = 8.31157e-12 erg
delta (sphere) = 0.11146; A(1-delta) = 1.88811
Fermi: c = 6.6697 fm, shift = 74.51 eV, delta = 0.11092
d ln delta / d ln R = 0.6004; delta at R*1.01, R*0.99 = 0.11213, 0.11079
J3 = -0.005007, J5 = -0.003484 (mc/hbar)^2
eps_M ball = 0.02068, eps_M rotating = 0.01523
Fermi contact E_F: 2.7475 eV, 451.25 nm
point Dirac: 5.8385 eV, 212.36 nm
sphere charge: 5.1877 eV, 239.00 nm
Fermi charge: 5.1909 eV, 238.85 nm
sphere, r_rms +1%: 5.1838 eV, 239.18 nm
sphere, mu = 4.09 mu_N: 5.1624 eV, 240.17 nm
sphere + rotating ball: 5.1086 eV, 242.69 nm
sphere + magnetized ball: 5.0804 eV, 244.04 nm
finite-charge change = -0.6508 eV; frequency = 1254.4 THz
target 244 nm = 5.0813 eV; gap = 0.1064 eV = 2.05 %
Delta E / binding energy = 4.97e-05
hydrogen: mu_p = 2.79285 mu_N, E_F wavelength = 21.09 cm
ALL CHECKS PASSED
```
